# Surface-to-Midplane Electron Density Ratio in a Double-Gate Silicon Film: a numerical check

```python
"""Classical electrons in an undoped symmetric double-gate silicon film.

Result under test: with N the total sheet density, t the thickness,
V = kT/q and B = q N t / (8 eps V), the surface-to-midplane density ratio is
R = 1/cos(beta)^2, where beta tan(beta) = B and 0 < beta < pi/2.
The midplane is x = 0. The closed form is compared with a numerical solution
of the Poisson-Boltzmann boundary-value problem. Fermi-Dirac and
Schroedinger-Poisson solutions then size degeneracy and hard-wall confinement.
Internal units are SI, with energies in eV.
"""
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps_r = 11.7
eps = eps_r * const.epsilon_0
T = 300.0
t = 10e-9
N = 5e12 * 1e4
V = kB * T / q
m_long, m_trans = 0.916, 0.19      # rough silicon masses in units of m0
m_dos = (m_long * m_trans**2) ** (1 / 3)
Nc = 12 * (m_dos * m0 * kB * T / (2 * np.pi * hbar**2)) ** 1.5


def load(sheet, temp=T):
    return q * sheet * t / (8 * eps * kB * temp / q)


def root_beta(B):
    return brentq(lambda b: b * np.sin(b) - B * np.cos(b), 0, np.pi / 2,
                  xtol=1e-14)


def ratio_formula(sheet, temp=T):
    return 1 / np.cos(root_beta(load(sheet, temp))) ** 2


nodes, node_weights = np.polynomial.legendre.leggauss(80)
speed = 4.0 * (nodes + 1)
speed_weights = 4.0 * node_weights


def fermi_half(eta):
    """Normalized Fermi integral of order 1/2, energy = speed squared."""
    eta = np.asarray(eta, dtype=float)
    arg = np.clip(speed**2 - eta[..., None], -500, 500)
    integrand = speed**2 / (1 + np.exp(arg))
    return 4 / np.sqrt(np.pi) * (integrand @ speed_weights)


def boltzmann_density(eta):
    return Nc * np.exp(np.minimum(eta, 200))


def fermi_density(eta):
    return Nc * fermi_half(eta)


def solve_film(sheet, density):
    """Poisson equation on 0 < s = 2x/t < 1, charge raised in small steps."""
    half = t / 2
    source = half**2 * q / (eps * V)
    steps = sheet * np.geomspace(0.005, 1, 18)
    s = np.linspace(0, 1, 41)
    y = np.vstack([np.full(s.size, np.log(steps[0] / t / Nc)), 0 * s])
    previous = steps[0]
    for part in steps:
        y = y.copy()
        y[0] += np.log(part / previous)
        slope = q * part * half / (2 * eps * V)
        sol = solve_bvp(lambda s, y: np.vstack([y[1], source * density(y[0])]),
                        lambda a, b: np.array([a[1], b[1] - slope]),
                        s, y, tol=1e-7, max_nodes=20000)
        assert sol.success, sol.message
        s, y, previous = sol.x, sol.y, part
    return lambda pos: density(sol.sol(np.atleast_1d(pos))[0])


# Closed form for the example
B = load(N)
beta = root_beta(B)
R = ratio_formula(N)
n_mid = 8 * eps * V * beta**2 / (q * t**2)
n_surf = R * n_mid
ceiling = 2 * np.pi**2 * eps * V / (q * t**2)
newton = [np.pi / 2 * B / (1 + B)]
for _ in range(3):
    b = newton[-1]
    newton.append(b - (b * np.tan(b) - B) / (np.tan(b) + b / np.cos(b)**2))
assert abs(newton[-1] - beta) < 1e-6

# Numerical Poisson-Boltzmann solution against the closed form
film = solve_film(N, boltzmann_density)
s_grid = np.linspace(0, 1, 2001)
n_num = film(s_grid)
R_num = n_num[-1] / n_num[0]
assert abs(R_num / R - 1) < 1e-4
assert np.allclose(n_num, n_mid / np.cos(beta * s_grid)**2, rtol=1e-4)
assert abs(t * simpson(n_num, x=s_grid) / N - 1) < 1e-4
pressure_step = q * N**2 / (8 * eps * V)
assert abs((n_num[-1] - n_num[0]) / pressure_step - 1) < 1e-4

# Depth at which the classical density has fallen to half its surface value
half_depth = t / 2 * (1 - np.arccos(np.sqrt(2) * np.cos(beta)) / beta)
assert abs(film(1 - 2 * half_depth / t)[0] / n_num[-1] - 0.5) < 1e-4

# Weak and strong charge limits, from the numerical solution
weak_N, strong_N = 1e11 * 1e4, 1e14 * 1e4
weak = solve_film(weak_N, boltzmann_density)(np.array([0.0, 1.0]))
strong = solve_film(strong_N, boltzmann_density)(np.array([0.0, 1.0]))
assert abs(weak[1] / weak[0] - 1 - load(weak_N)) < load(weak_N)**2
strong_estimate = 1 + (2 * (load(strong_N) + 1) / np.pi)**2
assert abs(strong[1] / strong[0] / strong_estimate - 1) < 0.01
assert 0.96 < strong[0] / ceiling < 1
R_estimate = 1 + (2 * (B + 1) / np.pi)**2

# Degeneracy
for eta in (-2.0, 0.0, 2.0):
    exact = -float(mpmath.re(mpmath.polylog(1.5, -mpmath.exp(eta))))
    assert abs(fermi_half(eta) / exact - 1) < 1e-6
n_fd = solve_film(N, fermi_density)(np.array([0.0, 1.0]))
R_fd = n_fd[1] / n_fd[0]
assert R_fd < R


# Quantum confinement: (valley count, mass across film, in-plane DOS mass)
def valley(count, m_across):
    return count, m_across, np.sqrt(m_long * m_trans**2 / m_across)


m_tilted = 2 * m_long * m_trans / (m_long + m_trans)
surface_100 = [valley(2, m_long), valley(4, m_trans)]
surface_110 = [valley(4, m_tilted), valley(2, m_trans)]


def subband_density(U, h, valleys, states):
    """Density and Fermi level for potential energy U (eV), hard walls."""
    levels, weights, shapes = [], [], []
    for count, m_across, m_plane in valleys:
        hop = hbar**2 / (2 * m_across * m0 * h**2) / q
        E, vec = eigh_tridiagonal(U + 2 * hop, np.full(U.size - 1, -hop),
                                  select='i', select_range=(0, states - 1))
        levels.append(E)
        weights.append(np.full(states, count * m_plane * m0 * kB * T
                               / (np.pi * hbar**2)))
        shapes.append(vec**2 / h)
    E, w = np.concatenate(levels), np.concatenate(weights)
    shape = np.hstack(shapes)

    def filling(EF):
        return w * np.logaddexp(0, (EF - E) / V)
    EF = brentq(lambda e: filling(e).sum() / N - 1, E.min() - 2, E.min() + 2,
                xtol=1e-13)
    return shape @ filling(EF), EF


def quantum_film(valleys, points=399):
    h = t / (points + 1)
    x = h * np.arange(1, points + 1) - t / 2
    mid = points // 2
    U = np.zeros(points)
    change = 1.0
    for _ in range(300):
        n, _EF = subband_density(U, h, valleys, 14)
        field = cumulative_trapezoid(n, dx=h, initial=0)
        field = q / eps * (field - field[mid])
        psi = cumulative_trapezoid(field, dx=h, initial=0)
        U_new = -(psi - psi[mid])
        U_new = 0.5 * (U_new + U_new[::-1])
        change = np.max(np.abs(U_new - U))
        if change < 1e-7:
            break
        U = U + 0.3 * (U_new - U)
    assert change < 1e-7
    peak = np.argmax(n[:mid + 1])
    return n[mid], n[peak], x[peak] + t / 2


# Heavy electrons must recover the classical density away from the walls
points = 399
h = t / (points + 1)
x = h * np.arange(1, points + 1) - t / 2
U_classical = 2 * V * np.log(np.cos(2 * beta * x / t))
heavy = [(g, 100 * a, 100 * p) for g, a, p in surface_100]
n_heavy, EF_heavy = subband_density(U_classical, h, heavy, 150)
mid, quarter = points // 2, points // 2 + (points + 1) // 4
assert abs(n_heavy[quarter] / n_heavy[mid] * np.cos(beta / 2)**2 - 1) < 0.01
assert abs(n_heavy[mid] / (1000 * Nc * np.exp(EF_heavy / V)) - 1) < 0.02

q100 = quantum_film(surface_100)
q110 = quantum_film(surface_110)
coarse = quantum_film(surface_100, 199)
assert abs(coarse[1] / coarse[0] / (q100[1] / q100[0]) - 1) < 0.01
assert q100[1] / q100[0] < R and q110[1] / q110[0] < R
thermal_long = hbar / np.sqrt(2 * m_long * m0 * kB * T)
thermal_trans = hbar / np.sqrt(2 * m_trans * m0 * kB * T)
assert half_depth < thermal_long < thermal_trans

# Other effects, from rough typical inputs
T_use = 358.0
residual_doping = 1e15 * 1e6
n_intrinsic = 1e10 * 1e6
eps_oxide = 3.9
surface_field = q * N / (2 * eps)
oxide_field = surface_field * eps_r / eps_oxide

print("INPUTS")
print(f"total sheet density N = {N/1e4:.2e} cm^-2")
print(f"film thickness t = {t*1e9:.1f} nm")
print(f"temperature T = {T:.0f} K")
print(f"silicon relative permittivity = {eps_r:.1f}")
print(f"thermal voltage V = {V*1e3:.3f} mV")
print("CLASSICAL RESULT")
print(f"load parameter B = {B:.4f}")
for i, b in enumerate(newton):
    print(f"Newton iterate {i} for beta = {b:.6f} rad")
print(f"beta = {beta:.6f} rad")
print(f"tan(beta) = {np.tan(beta):.4f}")
print(f"ratio R, closed form = {R:.4f}")
print(f"ratio R, numerical Poisson-Boltzmann = {R_num:.4f}")
print(f"ratio R, large-B estimate = {R_estimate:.3f}")
print(f"midplane density = {n_mid/1e6:.3e} cm^-3")
print(f"surface density = {n_surf/1e6:.3e} cm^-3")
print(f"pressure-balance difference = {pressure_step/1e6:.3e} cm^-3")
print(f"mean density N/t = {N/t/1e6:.3e} cm^-3")
print(f"midplane density ceiling = {ceiling/1e6:.3e} cm^-3")
print(f"midplane-to-surface potential rise = {V*np.log(R)*1e3:.2f} mV")
print(f"surface field in silicon = {surface_field/1e8:.3f} MV/cm")
print(f"ratio R if N is per gate = {ratio_formula(2*N):.2f}")
print("NEGLECTED EFFECTS")
print(f"masses: long {m_long:.3f}, transverse {m_trans:.3f} m0")
print(f"effective density of states Nc = {Nc/1e6:.2e} cm^-3")
print(f"ratio with Fermi-Dirac statistics = {R_fd:.2f}")
print(f"classical half-density depth = {half_depth*1e9:.2f} nm")
print(f"thermal length, longitudinal mass = {thermal_long*1e9:.2f} nm")
print(f"thermal length, transverse mass = {thermal_trans*1e9:.2f} nm")
for name, res in (("(100)", q100), ("(110)", q110)):
    print(f"quantum {name}: midplane density = {res[0]/1e6:.2e} cm^-3")
    print(f"quantum {name}: peak density = {res[1]/1e6:.2e} cm^-3")
    print(f"quantum {name}: peak/midplane ratio = {res[1]/res[0]:.2f}")
    print(f"quantum {name}: peak depth = {res[2]*1e9:.1f} nm")
print(f"classical R at {T_use:.0f} K, same N = {ratio_formula(N, T_use):.2f}")
print(f"rough residual doping = {residual_doping/1e6:.0e} cm^-3")
print(f"doping sheet charge / N = {residual_doping*t/N:.1e}")
print(f"rough intrinsic density = {n_intrinsic/1e6:.0e} cm^-3")
print(f"midplane hole/electron ratio = {(n_intrinsic/n_mid)**2:.1e}")
print(f"oxide field (permittivity {eps_oxide}) = {oxide_field/1e8:.2f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
total sheet density N = 5.00e+12 cm^-2
film thickness t = 10.0 nm
temperature T = 300 K
silicon relative permittivity = 11.7
thermal voltage V = 25.852 mV
CLASSICAL RESULT
load parameter B = 3.7391
Newton iterate 0 for beta = 1.239339 rad
Newton iterate 1 for beta = 1.248781 rad
Newton iterate 2 for beta = 1.248523 rad
Newton iterate 3 for beta = 1.248523 rad
beta = 1.248523 rad
tan(beta) = 2.9948
ratio R, closed form = 9.9687
ratio R, numerical Poisson-Boltzmann = 9.9687
ratio R, large-B estimate = 10.102
midplane density = 2.084e+18 cm^-3
surface density = 2.078e+19 cm^-3
pressure-balance difference = 1.870e+19 cm^-3
mean density N/t = 5.000e+18 cm^-3
midplane density ceiling = 3.299e+18 cm^-3
midplane-to-surface potential rise = 59.45 mV
surface field in silicon = 0.387 MV/cm
ratio R if N is per gate = 30.05
NEGLECTED EFFECTS
masses: long 0.916, transverse 0.190 m0
effective density of states Nc = 2.74e+19 cm^-3
ratio with Fermi-Dirac statistics = 8.64
classical half-density depth = 0.57 nm
thermal length, longitudinal mass = 1.27 nm
thermal length, transverse mass = 2.79 nm
quantum (100): midplane density = 4.50e+18 cm^-3
quantum (100): peak density = 7.15e+18 cm^-3
quantum (100): peak/midplane ratio = 1.59
quantum (100): peak depth = 1.7 nm
quantum (110): midplane density = 4.95e+18 cm^-3
quantum (110): peak density = 7.20e+18 cm^-3
quantum (110): peak/midplane ratio = 1.46
quantum (110): peak depth = 2.4 nm
classical R at 358 K, same N = 7.77
rough residual doping = 1e+15 cm^-3
doping sheet charge / N = 2.0e-04
rough intrinsic density = 1e+10 cm^-3
midplane hole/electron ratio = 2.3e-17
oxide field (permittivity 3.9) = 1.16 MV/cm
ALL CHECKS PASSED
```
